# Quadrupole coupling to the lattice field gradient in charged non-cubic supercells

**1. Definitions and conventions**

Hartree atomic units are used. The charge density $n(\mathbf r)$ counts nuclei as positive and electrons as negative. It decays at least exponentially, so all its moments exist:
$$q=\int n,\quad p_a=\int n\,r_a,\quad M_{ab}=\int n\,r_ar_b,\quad \Theta_{ab}=\tfrac12\left(3M_{ab}-M_{cc}\delta_{ab}\right).$$
Repeated indices are summed, and $A:B=A_{ab}B_{ab}$. The density is repeated, in vacuum, on a Bravais lattice $\{\mathbf R\}$ with cell volume $\Omega=L^3$ and reciprocal vectors $\mathbf G$. The cell shape is fixed as $L$ grows. Until part 7 the density is rigid. The Coulomb kernel is the periodic one with the $\mathbf G=0$ term omitted,
$$\phi(\mathbf r)=\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2},\qquad \nabla^2\phi=-4\pi\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)+\frac{4\pi}{\Omega}.$$
The second relation follows from $\Omega^{-1}\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}=\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)$ with the $\mathbf G=0$ term moved across. The omission amounts to a uniform neutralizing background with conducting (tin-foil) boundary conditions, and all results refer to this kernel.

With $n(\mathbf G)=\int n\,e^{-i\mathbf G\cdot\mathbf r}$, the energy per cell and the isolated energy are
$$E_{\rm per}=\frac{2\pi}{\Omega}\sum_{\mathbf G\neq0}\frac{|n(\mathbf G)|^2}{G^2}=\frac12\iint n\,n'\,\phi(\mathbf r-\mathbf r'),\qquad E_{\rm iso}=\frac12\iint\frac{n\,n'}{|\mathbf r-\mathbf r'|}.$$
Define the kernel of images plus background, $\psi(\mathbf r)=\phi(\mathbf r)-1/r$. Then
$$\Delta E=E_{\rm per}-E_{\rm iso}=\frac12\iint n(\mathbf r)\,n(\mathbf r')\,\psi(\mathbf r-\mathbf r').\tag{1}$$
Since $\psi(0)$ is finite, the infinite self-energies of point nuclei cancel in $\Delta E$.

**2. The kernel near the origin**

Let $R_{\min}$ be the shortest lattice vector. For $r<R_{\min}$, subtracting $1/r$ removes the delta function at the origin, so $\nabla^2\psi=4\pi/\Omega$. Hence $\psi-2\pi r^2/3\Omega$ is harmonic in that ball, and its Taylor series, summed order by order, converges there. The set $\{\mathbf G\}$ is symmetric under inversion, so $\psi$ is even and odd orders vanish:
$$\psi(\mathbf u)=\psi_0+\tfrac12T_{ab}u_au_b+\tfrac1{24}\psi_{abcd}u_au_bu_cu_d+\dots,\qquad T_{ab}=\partial_a\partial_b\psi(0).$$
The Laplace condition fixes $T_{aa}=4\pi/\Omega$ and makes $\psi_{abcd}$ traceless. The lattice field-gradient tensor $\Lambda$ is the traceless part of $T$:
$$T_{ab}=\frac{4\pi}{3\Omega}\delta_{ab}+\Lambda_{ab},\qquad\Lambda_{aa}=0 .$$
The images of a charge $q$ and their background produce the potential $q\psi$ and the field $-qT_{ab}r_b$ near the origin, so the traceless gradient of the field is $-q\Lambda$.

Scaling the lattice by $\lambda$ sends $\mathbf G\to\mathbf G/\lambda$ and $\Omega\to\lambda^3\Omega$, so $\psi_\lambda(\mathbf r)=\psi(\mathbf r/\lambda)/\lambda$. The coefficient of order $2k$ therefore scales as $L^{-(2k+1)}$. This gives $\psi_0=-\alpha/L$ with the Madelung constant $\alpha$, $T\propto L^{-3}$ with $\Omega\Lambda$ depending on shape alone, and $\psi_{abcd}\propto L^{-5}$.

**3. The energy through order $L^{-3}$**

The series is inserted in (1) with $\mathbf u=\mathbf r-\mathbf r'$. Pairs with $u\ge R_{\min}$, where the series fails, carry a weight that falls exponentially with $L$, so the expansion is asymptotic in $1/L$. The zeroth order is $\tfrac12q^2\psi_0$. The second order needs
$$\iint n\,n'\,(r_ar_b-r_ar'_b-r'_ar_b+r'_ar'_b)=qM_{ab}-p_ap_b-p_ap_b+qM_{ab}=2W_{ab},$$
with $W_{ab}=qM_{ab}-p_ap_b$. The factors $\tfrac12$ from (1), $\tfrac12$ from the series and $2$ from the integral leave $\tfrac12T:W$. Splitting $T$ gives
$$\Delta E=-\frac{\alpha q^2}{2L}+\frac{2\pi}{3\Omega}W_{aa}+\frac12\Lambda_{ab}W_{ab}+O(L^{-5}).\tag{2}$$
From the definition of $\Theta$, $M_{ab}=\tfrac23\Theta_{ab}+\tfrac13M_{cc}\delta_{ab}$, and $\Lambda_{ab}\delta_{ab}=0$, so
$$\frac12\Lambda:W=\frac q3\,\Lambda:\Theta-\frac12\,p_a\Lambda_{ab}p_b.\tag{3}$$

*Origin.* Moving the origin by $\mathbf d$ gives $p_a\to p_a-qd_a$ and $M_{ab}\to M_{ab}-p_ad_b-d_ap_b+qd_ad_b$. Both $qM_{ab}$ and $p_ap_b$ then change by $-q(p_ad_b+d_ap_b)+q^2d_ad_b$, so $W$ is invariant. For $q\ne0$ the two terms of (3) are not separately invariant. At the centre of charge $\mathbf p/q$ the dipole vanishes and (3) is $\tfrac q3\Lambda:\Theta$.

*The factor.* A second moment $M$ in the potential $q\psi$ of the image charges has energy $\tfrac12qT:M$. The central charge in the potential of the image second moments has the same energy. Each pair is shared by two cells, so half the sum, $\tfrac12qT:M$, belongs to one cell.

*The trace term.* The first two terms of (2) are the Makov-Payne terms with the tin-foil dipole contribution, $2\pi(qM_{cc}-p^2)/3\Omega$. In this sign convention $M_{cc}$ is negative when electrons dominate it.

*Neutral systems.* The coupling is charge times quadrupole. For $q=0$ one has $W_{ab}=-p_ap_b$, and the $L^{-3}$ term is $-\tfrac12p_aT_{ab}p_b$, with no $\Theta$. Expanding the four factors of $u$ at the next order gives products of $q$ with the fourth moment, of $p$ with the third moment, and six terms $M_{ab}M_{cd}$. For $q=0$ and $\mathbf p=0$ the leading term is thus $\tfrac12\cdot\tfrac6{24}\psi_{abcd}M_{ab}M_{cd}=\tfrac18\cdot\tfrac49\,\psi_{abcd}\Theta_{ab}\Theta_{cd}$, because $\psi_{abcd}$ is traceless. It is of order $L^{-5}$.

*Symmetry.* A point operation $S$ of the lattice permutes the $\mathbf G$, so $\psi(S\mathbf r)=\psi(\mathbf r)$ and $S^{\rm T}TS=T$. In a lattice with mirrors normal to $x$, $y$, $z$, as in the cubic, tetragonal and orthorhombic systems, these mirrors remove the off-diagonal elements. In a cubic lattice the threefold axis makes the diagonal elements equal, so $\Lambda=0$ and $\Theta$ drops out at order $L^{-3}$. In a tetragonal lattice the fourfold axis $z$ gives $T_{xx}=T_{yy}$, and tracelessness leaves one number:
$$\Lambda=\Lambda_{zz}\,\mathrm{diag}\left(-\tfrac12,-\tfrac12,1\right).$$
Symmetry permits $\Lambda_{zz}\neq0$ but does not enforce it, and part 6 gives a non-cubic cell where it vanishes.

**4. Ewald form of $T$**

Differentiating the series for $\phi$ twice leaves terms that do not decay, so the kernel is split first. Write $1=e^{-G^2/4\eta^2}+(1-e^{-G^2/4\eta^2})$. The function $4\pi e^{-G^2/4\eta^2}/G^2$ is the Fourier transform of $\operatorname{erf}(\eta r)/r$, so $4\pi(1-e^{-G^2/4\eta^2})/G^2$ is that of $f(r)=\operatorname{erfc}(\eta r)/r$, with the limit $\pi/\eta^2$ at $G=0$. Adding and subtracting this $\mathbf G=0$ term allows Poisson summation, which turns the second part into $\sum_{\mathbf R}f(|\mathbf r+\mathbf R|)-\pi/\eta^2\Omega$. In the $\mathbf R=0$ term, $f(r)-1/r=-\operatorname{erf}(\eta r)/r$. Thus
$$\psi(\mathbf r)=-\frac{\operatorname{erf}(\eta r)}{r}+\sum_{\mathbf R\ne0}f(|\mathbf r+\mathbf R|)+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}\cos\mathbf G\cdot\mathbf r-\frac{\pi}{\eta^2\Omega}.\tag{4}$$
Let $\kappa=2\eta/\sqrt\pi$ and $E=e^{-\eta^2R^2}$, so that $d\operatorname{erfc}(\eta R)/dR=-\kappa E$. The terms are differentiated in turn.

First, $-\operatorname{erf}(\eta r)/r=-\kappa(1-\eta^2r^2/3+\dots)$ and $\partial_a\partial_br^2=2\delta_{ab}$, which gives $\tfrac23\kappa\eta^2\delta_{ab}=4\eta^3\delta_{ab}/3\sqrt\pi$.

Second, $f'=-\operatorname{erfc}(\eta R)/R^2-\kappa E/R=-RB$, which defines
$$B=\frac{\operatorname{erfc}(\eta R)+\kappa RE}{R^3}.$$
Then $\partial_af=-BR_a$ and $\partial_a\partial_bf=-B\delta_{ab}+CR_aR_b$ with $C=-B'/R$. Differentiating $B=\operatorname{erfc}/R^3+\kappa E/R^2$ gives $B'=-\kappa E/R^3-3\operatorname{erfc}/R^4-2\eta^2\kappa E/R-2\kappa E/R^3$, so
$$C=\frac{3\operatorname{erfc}(\eta R)+\kappa RE\,(3+2\eta^2R^2)}{R^5}.$$
Third, $\partial_a\partial_b\cos\mathbf G\cdot\mathbf r=-G_aG_b$ at the origin. Together,
$$T_{ab}=\frac{4\eta^3}{3\sqrt\pi}\delta_{ab}+\sum_{\mathbf R\ne0}\left(CR_aR_b-B\delta_{ab}\right)-\frac{4\pi}{\Omega}\sum_{\mathbf G\neq0}\frac{G_aG_b}{G^2}e^{-G^2/4\eta^2}.\tag{5}$$
Both sums converge with Gaussian speed, and $T$ does not depend on $\eta$ because $\psi$ does not. The trace comes out without being imposed. Since $R^2C-3B=2\kappa\eta^2E=4\eta^3E/\sqrt\pi$, the first two terms give $(4\eta^3/\sqrt\pi)\sum_{\mathbf R}e^{-\eta^2R^2}$ over all $\mathbf R$. Poisson summation turns this into $(4\pi/\Omega)\sum_{\mathbf G}e^{-G^2/4\eta^2}$ over all $\mathbf G$. The third term cancels every $\mathbf G\neq0$ and leaves $4\pi/\Omega$.

Equation (4) also fixes the sign of the trace term in (2). A spherical Gaussian charge of variance $\sigma^2$ per axis has $|n(\mathbf G)|^2=q^2e^{-G^2\sigma^2}$. With $\eta=1/2\sigma$, its $E_{\rm per}$ is $q^2/2$ times the third term of (4) at $\mathbf r=0$, and its $E_{\rm iso}$ is $q^2\kappa/2$. Dropping the exponentially small $f$ sum, $\Delta E=\tfrac12q^2\psi_0+\pi q^2/2\eta^2\Omega=\tfrac12q^2\psi_0+2\pi q^2\sigma^2/\Omega$. This is (2) with $W_{aa}=3q^2\sigma^2$.

**5. Simple tetragonal lattice: two closed series**

Let the edges be $a,a,c$, with $\gamma=c/a$ and $\Omega=a^2c$. Write $\mathbf r=(\mathbf s,z)$ and $\mathbf G=(\mathbf g,k)$, with $g=2\pi\rho/a$, $\rho=\sqrt{m^2+n^2}$ and $k=2\pi j/c$. A prime on a sum excludes $m=n=0$.

*Layers.* For $\mathbf g\ne0$, Poisson summation over $k$ with $\int\frac{dk}{2\pi}\frac{e^{ikz}}{g^2+k^2}=\frac{e^{-g|z|}}{2g}$ gives
$$\frac{4\pi}{a^2c}\sum_k\frac{e^{ikz}}{g^2+k^2}=\frac{2\pi}{a^2g}\sum_le^{-g|z-lc|},$$
one term for each layer $l$. The $\mathbf g=0$ part $h(z)$ obeys $h''=4\pi/\Omega-(4\pi/a^2)\sum_l\delta(z-lc)$ and is even, so $h=2\pi z^2/\Omega-2\pi|z|/a^2+\text{const}$ for $|z|<c$. Three contributions to $T_{zz}$ follow, evaluated on the axis $\mathbf s=0$.

The parabola gives $4\pi/\Omega$. The layers $l\neq0$ give $2\sum_{l\ge1}\sum'(2\pi g/a^2)e^{-glc}=(4\pi/a^2)\sum'g/(e^{gc}-1)$. The layer $l=0$, with the term $-2\pi|z|/a^2$, has for $z>0$ the slope $-(2\pi/a^2)\sum_{\mathbf g}e^{-gz}$, with $\mathbf g=0$ included. The planar Fourier transform of $1/r$ is $2\pi e^{-gz}/g$ by the integral above, so that of $z/r^3=-\partial_z(1/r)$ is $2\pi e^{-gz}$. Poisson summation then identifies the slope with $-\sum_{\mathbf P}z/(P^2+z^2)^{3/2}$ over the sites $\mathbf P$ of the layer, an absolutely convergent sum. Subtracting $1/r$ removes $\mathbf P=0$, and the derivative at $z=0$ is $-\sum'P^{-3}=-S_3/a^3$ with
$$S_3=\sum\nolimits'\rho^{-3}=4\zeta(\tfrac32)\beta(\tfrac32)=9.03362 .$$
The closed form follows from Jacobi's two-square theorem: the number of pairs with $m^2+n^2=N$ is $4\sum_{d|N}\chi(d)$, where $\chi(d)=+1,-1,0$ for $d\equiv1$, $d\equiv3\pmod4$ and $d$ even, and $\beta(s)=\sum_d\chi(d)d^{-s}$. Subtracting $4\pi/3\Omega$ and multiplying by $a^3$,
$$a^3\Lambda_{zz}=\frac{8\pi}{3\gamma}-S_3+8\pi^2\sum\nolimits'\frac{\rho}{e^{2\pi\rho\gamma}-1}.\tag{6}$$
Each $\gamma$-dependent term of (6) decreases strictly with $\gamma$, so there is at most one zero, and cubic symmetry puts it at $\gamma=1$. Hence $\Lambda_{zz}<0$ for $c>a$ and $\Lambda_{zz}>0$ for $c<a$. The negative term $-S_3$ is the curvature along $z$ of the potential of the charges in the same layer. Since $\Omega\Lambda_{zz}=\gamma\,a^3\Lambda_{zz}$, for large $\gamma$
$$\Omega\Lambda_{zz}\to\frac{8\pi}3-S_3\gamma,$$
with a correction of order $\gamma e^{-2\pi\gamma}$. At $\gamma=1$, where (6) vanishes, the slope is $d(\Omega\Lambda_{zz})/d\gamma=-8\pi/3-16\pi^3\sum'\rho^2e^{2\pi\rho}/(e^{2\pi\rho}-1)^2=-12.69$.

*Chains.* Terms of $\phi$ with $k=0$ do not depend on $z$ and do not enter $T_{zz}$. For $k\neq0$, Poisson summation over $\mathbf g$ with $\int\frac{d^2g}{(2\pi)^2}\frac{e^{i\mathbf g\cdot\mathbf s}}{g^2+k^2}=\frac{K_0(|k|s)}{2\pi}$ gives
$$\phi_{k\ne0}=\frac4c\sum_{j\ge1}\cos(k_jz)\sum_{\mathbf P}K_0(k_j|\mathbf s-\mathbf P|).$$
The chains $\mathbf P\ne0$ contribute $-(4/c)\sum_jk_j^2\sum'K_0(k_ja\rho)$. The term $\mathbf P=0$ has the same $\partial_z^2$ as the direct sum $\sum_l1/|\mathbf r-lc\hat{\mathbf z}|$. The reason is that $\sum_l\partial_z^2(1/|\mathbf r-lc\hat{\mathbf z}|)$ converges absolutely, its Fourier components are $-k^2\,2K_0(|k|s)/c$, and its $k=0$ component $\int\partial_z^2(1/r)\,dz$ vanishes. With $l=0$ removed, each site gives $2/|lc|^3$ on the axis, in total $4\zeta(3)/c^3$ with $4\zeta(3)=4.80823$. Using $\Omega=c^3/\gamma^2$,
$$\Omega\Lambda_{zz}=\frac1{\gamma^2}\Big[4\zeta(3)-16\pi^2\sum_{j\ge1}j^2\sum\nolimits'K_0(2\pi j\rho/\gamma)\Big]-\frac{4\pi}3.\tag{7}$$
For small $\gamma$ the Bessel functions are exponentially small and $\Omega\Lambda_{zz}\to4\zeta(3)/\gamma^2-4\pi/3$.

*Values.* The table lists $\Omega\Lambda_{zz}$ from the Ewald sum (5) and $\alpha=-L\psi_0$ from (4), with $\eta=\sqrt\pi/L$ and cutoffs $R\le6.3/\eta$, $G\le12.6\,\eta$. Series (6) and (7), summed over $|m|,|n|,j\le20$, give the same digits.

| $c/a$ | $\Omega\Lambda_{zz}$ | $\alpha$ |
|---|---|---|
| 0.50 | 15.04102 | 2.32811 |
| 0.75 | 4.24593 | 2.75712 |
| 0.90 | 1.39230 | 2.82667 |
| 1.00 | 0 | 2.83730 |
| 1.10 | −1.18400 | 2.82849 |
| 1.25 | −2.75259 | 2.78792 |
| 1.50 | −5.13352 | 2.66583 |
| 2.00 | −9.68744 | 2.27522 |
| 3.00 | −18.72328 | 1.09420 |

At $\gamma=3$ the layer limit is $8\pi/3-3S_3=-18.72328$, and at $\gamma=0.5$ the chain limit is $19.23291-4.18879=15.04412$, which is 0.02% above the tabulated value. The slope predicts $\mp1.27$ at $\gamma=1\pm0.1$, against $-1.18$ and $+1.39$. The isotropic part of $\Omega T_{zz}$ is $4\pi/3=4.19$, so at $\gamma=1.5$ the traceless part already exceeds it, and $T_{zz}$ has changed sign.

**6. A non-cubic cell with $\Lambda=0$**

The body-centred tetragonal kernel is $\phi(\mathbf r)+\phi(\mathbf r-\boldsymbol\tau)$ of the simple lattice with $\boldsymbol\tau=(a,a,c)/2$, because the factor $1+e^{-i\mathbf G\cdot\boldsymbol\tau}$ is 2 on the reciprocal vectors of the centred lattice and 0 on the rest, and $\Omega=a^2c/2$. The layers now lie at spacing $c/2$, and layer $l$ carries the phase $\epsilon^l$ with $\epsilon=(-1)^{m+n}$. The geometric series becomes $\sum_{l\geq1}\epsilon^le^{-glc/2}=\epsilon/(e^{gc/2}-\epsilon)$, and $\tfrac23\cdot4\pi a^3/\Omega=16\pi/3\gamma$, so
$$a^3\Lambda_{zz}=\frac{16\pi}{3\gamma}-S_3+8\pi^2\sum\nolimits'\frac{\rho\,\epsilon}{e^{\pi\rho\gamma}-\epsilon}.$$
The terms have both signs, and the monotonicity argument is lost. Symmetry gives zeros at $\gamma=1$ (bcc) and $\gamma=\sqrt2$ (fcc). The series gives $-0.0143$ at $\gamma=1.10$ and $+0.0305$ at $\gamma=1.20$, so continuity requires a zero between them. Root finding on (5) by Brent's method places it at $\gamma=1.1337$. A non-cubic cell is necessary for the coupling but not sufficient.

**7. Relaxation, and where (2) fails**

Let the electrons relax at fixed nuclei. The first variation of (1) is $\int\delta n\,V$ with $V(\mathbf r)=\int n'\psi(\mathbf r-\mathbf r')=q\psi_0+\tfrac12T_{ab}(qr_ar_b-2r_ap_b+M_{ab})+O(L^{-5})$. For $q\ne0$, completing the square with $\mathbf x=\mathbf r-\mathbf p/q$ gives $V=\tfrac12qT_{ab}x_ax_b+\text{const}$. Constants do nothing at fixed $q$. For a non-degenerate, gapped ground state the density change is linear in $V$, hence $O(L^{-3})$, and by stationarity of the isolated energy the total is lowered at second order, $O(L^{-6})$. The $O(L^{-5})$ part of $V$ acting on this density change adds a cross term of $O(L^{-8})$, and the response of the images to $\delta n$ enters through $T\,\delta n^2$, at $O(L^{-9})$. So (2) holds for the relaxed energy as well, with the moments of the isolated system, and its $L^{-5}$ remainder term is also that of the rigid density. A degenerate ground state can respond at first order. The orientation must be held fixed, since (3) depends on it at order $L^{-3}$ and a free ion has no restoring torque. The derivation needs a localized $n$ in vacuum and does not cover a charge screened by a polarizable host. The expansion also needs an ion small compared with the convergence radius $R_{\min}$, which in a simple tetragonal cell with $c\neq a$ is smaller than $L$.

**8. Worked example: HCO$^+$ in a tetragonal cell**

For a linear ion, $W$ has the eigenvalue $W_\parallel$ along the axis and $W_\perp$ twice. About the centre of charge $W=qM$, so the axial quadrupole obeys $q\Theta=W_\parallel-W_\perp$. With the axis along $c$, $\tfrac12\Lambda:W=\tfrac12\Lambda_{zz}(W_\parallel-\tfrac12W_\perp-\tfrac12W_\perp)=\tfrac12q\Lambda_{zz}\Theta$. With the axis along $a$, it is $\tfrac12\Lambda_{zz}(-\tfrac12W_\parallel-\tfrac12W_\perp+W_\perp)=-\tfrac14q\Lambda_{zz}\Theta$. The splitting is $\tfrac34q\Lambda_{zz}\Theta$.

The density is that of restricted Hartree-Fock in the cc-pVDZ basis, which leaves out correlation and carries basis error. Correlation changes $\Theta$ of this ion considerably, so the numbers below test (2) for this density and are not accurate values for HCO$^+$. Both bonds are fixed at 2.1 bohr, a rounded near-equilibrium length, with H on the negative $z$ side. With the origin at carbon, $q=1$, $p_z=-0.71453$, $M_{zz}=-4.85062$ and $M_{xx}=M_{yy}=-6.59215$. Then
$$W_\parallel=-4.85062-0.71453^2=-5.36117,\qquad W_\perp=-6.59215,$$
$W_{aa}=-18.5455$, and $\Theta=1.23098\ e\,\text{bohr}^2$. Taking $M_{zz}-M_{xx}=1.74153$ at carbon without the dipole term would overestimate $\Theta$ by 41%.

The cell has $a=20$ and $c=30$ bohr, so $\Omega=12000$ bohr$^3$ and $L=22.8943$ bohr. The table gives $\psi_0=-2.66583/22.8943=-0.116441$ and $\Lambda_{zz}=-5.13352/12000=-4.27793\times10^{-4}$, and $4\pi/3\Omega=3.49066\times10^{-4}$. The terms of (2), in hartree, are:

- monopole: $\tfrac12(-0.1164407)=-0.0582203$, with one more digit of $\psi_0$;
- trace: $\tfrac12(3.49066\times10^{-4})(-18.5455)=-0.0032368$;
- $\Lambda$, along $c$: $\tfrac12(-4.27793\times10^{-4})(1.23098)=-2.633\times10^{-4}$, or $-7.2$ meV;
- $\Lambda$, along $a$: $+1.317\times10^{-4}$, or $+3.6$ meV.

The sums are $-0.0617204$ along $c$ and $-0.0613255$ along $a$. The ion has $q\Theta>0$, and its energy is lower when the axis points out of the layer that holds its nearest images.

Equation (1) can be evaluated without the moment expansion. Inserting (4), writing the erf term as a Fourier integral and dropping the $f$ sum gives, for an axial density,
$$\Delta E=\frac{2\pi}\Omega\sum_{\mathbf G\neq0}\frac{|n(\mathbf G)|^2}{G^2}e^{-G^2/4\eta^2}-\frac1\pi\int_0^\infty\!dk\int_0^1\!d\mu\,|n(k,\mu)|^2e^{-k^2/4\eta^2}-\frac{\pi q^2}{2\eta^2\Omega}.$$
Here $\mu$ is the cosine of the angle to the axis, and the prefactor is $\tfrac12\cdot4\pi\cdot2\pi\cdot2/(2\pi)^3=1/\pi$, the last 2 because $|n|^2$ is even in $\mu$. The transform $n(\mathbf k)$ is analytic in a Gaussian basis. With $\eta=8/a$, the erfc argument for the closest nuclei of neighbouring cells is at least $0.4\times(20-4.2)=6.3$. A cutoff $G^2/4\eta^2\le30$ and Gauss-Legendre quadrature on $48\times24$ points give $-0.0617133$ along $c$ and $-0.0613156$ along $a$. The remainders beyond (2) are $7.2\times10^{-6}$ and $9.9\times10^{-6}$ hartree, which are 2.7% and 7.5% of the respective $\Lambda$ terms. The splitting is $-10.75$ meV from (3) and $-10.82$ meV from the full rigid density, a difference of 0.7% of the latter.

The $L^{-3}$ coefficient is isolated by repeating this at $a=20,24,30,36$ bohr with $\gamma=1.5$ and passing a cubic in $1/a^2$ through $a^3(\Delta E-\tfrac12q^2\psi_0)$. The intercepts are $-28.001$ along $c$ and $-24.841$ along $a$, in hartree bohr$^3$. Equation (2) gives $8000(-0.0032368-0.0002633)=-28.001$ and $8000(-0.0032368+0.0001317)=-24.841$, whereas the trace term alone gives $-25.894$ for both.

For the relaxation, the Hartree-Fock equations were solved again with the potential $\tfrac12qT_{ab}x_ax_b$ acting on the electrons, and the first-order energy was subtracted. With the ion along $c$ this gives $-1.50\times10^{-6}$ hartree at $a=20$ and $-1.32\times10^{-7}$ at $a=30$ bohr. The ratio 11.4 corresponds to the exponent $\ln11.4/\ln1.5=6.0$. For this orientation at $a=20$ bohr the relaxation is about a fifth of the rigid-density remainder and 0.6% of the $\Lambda$ term. With the ion along $a$ the same calculation gives $-6.2\times10^{-6}$ hartree at $a=20$ bohr, which is about 0.6 of the remainder and 4.7% of the $\Lambda$ term. In the quadratic potential and this basis, relaxation thus reduces the magnitude of the splitting by about 0.13 meV. Including the $L^{-5}$ part of $V$ raises this to about 0.15 meV at $a=20$ bohr, and diffuse basis functions raise it further.
